# Why a fixed carbon energy gives no absolute oxide energy scale: verification in Python

```python
# Result under test: with vacuum-level alignment the C 1s energy relative to
# the Fermi level is E_C = I_C - phi. Forcing it to E_0 shifts the whole scale
# by E_0 - I_C + phi, where phi is the work function of the covered surface.
# I_C, I_O: carbon and oxide core energies from the vacuum level (eV).
# Steps are rises of electron potential energy going outwards (eV).
# E_ref: oxide core energy after the carbon line has been forced to E_0.
# The sample is metal / oxide / carbon / vacuum; its lengths are in nm.
# Lengths in the LiH test are in angstrom.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erf
from pyscf import gto, scf

e, eps0, hbar = sc.e, sc.epsilon_0, sc.hbar
E_0, I_C, I_O = 285.0, 290.0, 22.0
photon, phi_spec = 1487.0, 4.2
d, kappa, L = 3.0, 20.0, 2.0
sheet_cm2 = 5e12
step = 0.01
n_ox = round(d / step)
n_carbon_end, n_last = n_ox + 81, n_ox + 120


def potential_energy(phi_metal, step_i, step_s, density_cm2, float_volt):
    """Finite-volume Poisson solution; electron energy above spectrometer E_F."""
    cell_eps = np.ones(n_last)
    cell_eps[:n_ox] = kappa
    cell_eps[n_ox + 1:n_carbon_end] = 2.0
    h = step * 1e-9
    charge = np.zeros(n_last + 1)
    charge[1] -= eps0 * kappa * step_i / h
    charge[n_ox] += eps0 * step_s / h + e * density_cm2 * 1e4
    charge[n_ox + 1] -= eps0 * step_s / h
    matrix = np.zeros((n_last + 1, n_last + 1))
    for i, k in enumerate(cell_eps):
        matrix[i, i] += k
        matrix[i + 1, i + 1] += k
        matrix[i, i + 1] -= k
        matrix[i + 1, i] -= k
    volts = np.zeros(n_last + 1)
    volts[1:] = np.linalg.solve(matrix[1:, 1:], charge[1:] * h / eps0)
    return phi_metal - float_volt - volts


def peak_binding(levels, weights, ionization):
    """Read the maximum of a broadened line at the analyser."""
    kinetic = photon - ionization + levels - phi_spec
    grid = np.arange(kinetic.min() - 0.3, kinetic.max() + 0.3, 0.0005)
    line = np.exp(-0.5 * ((grid[:, None] - kinetic) / 0.5) ** 2) @ weights
    return photon - grid[np.argmax(line)] - phi_spec


def measure(*sample):
    u = potential_energy(*sample)
    x = np.arange(n_last + 1) * step
    ox = slice(1, n_ox + 1)
    w_ox = np.exp(-(d - x[ox]) / L)
    w_ox[[0, -1]] *= 0.5
    ca = slice(n_ox + 1, n_carbon_end + 1)
    w_ca = np.exp((x[ca] - x[n_carbon_end]) / L)
    energy = np.arange(2.0, 8.0, 0.0005)
    secondary = (1 + erf((energy - u[-1]) / (np.sqrt(2) * 0.05))) / energy**2
    cutoff = energy[np.argmax(np.gradient(secondary, energy))]
    return cutoff, peak_binding(u[ca], w_ca, I_C), peak_binding(u[ox], w_ox, I_O)


# Each tuple: metal work function, interface step, surface step, sheet, float
samples = {
    "reference": (4.5, 0.0, 0.0, 0.0, 0.0),
    "new metal": (5.3, -0.2, 0.0, 0.0, 0.0),
    "new dipole": (4.5, 0.0, 0.6, 0.0, 0.0),
    "charged": (4.5, 0.0, 0.0, sheet_cm2, 0.0),
    "floating": (4.5, 0.0, 0.0, 0.0, 0.8),
}
mean_depth = L - d / np.expm1(d / L)
results = {}
for name, sample in samples.items():
    phi_m, s_i, s_s, density, floating = sample
    phi, carbon, oxide = measure(*sample)
    v_s = e * density * 1e4 * d * 1e-9 / (eps0 * kappa)
    referenced = oxide + E_0 - carbon
    corrected = referenced - (E_0 - I_C + phi)
    true_oxide = I_O - phi_m - s_i + v_s * (1 - mean_depth / d)
    assert abs(phi - (phi_m + s_i + s_s - v_s - floating)) < 0.005
    assert abs(carbon - (I_C - phi)) < 0.005
    assert abs(referenced - (E_0 + I_O - I_C + s_s - v_s * mean_depth / d)) < 0.005
    # The apparent work function cannot remove a rigid float of the sample.
    assert abs(corrected - true_oxide - floating) < 0.005
    # An independently known, unfloated work function does remove it.
    independent = referenced - (E_0 - I_C + phi_m + s_i + s_s - v_s)
    assert abs(independent - true_oxide) < 0.005
    results[name] = (phi, carbon, oxide, referenced, E_0 - I_C + phi,
                     corrected, independent)
ref, metal, dipole = (results[k] for k in ("reference", "new metal", "new dipole"))
assert abs(metal[0] - dipole[0]) < 0.003
assert abs(metal[3] - ref[3]) < 0.003
assert abs((dipole[3] - ref[3]) / (dipole[0] - ref[0]) - 1) < 0.01

# Core-hole test: does a real core level follow the local vacuum level?
bohr_A = sc.physical_constants["Bohr radius"][0] * 1e10
hartree = sc.physical_constants["Hartree energy in eV"][0]
pitch, gap, radius, height, full_step = 3.0, 1.0, 120.0, 6.0, 1.0
axis = np.arange(-40, 41) * pitch
px, py = np.meshgrid(axis, axis)
inside = px**2 + py**2 <= radius**2
px, py = px[inside], py[inside]
upper = np.column_stack((px, py, np.full(px.size, -height + gap / 2)))
lower = np.column_stack((px, py, np.full(px.size, -height - gap / 2)))
sites = np.vstack((upper, lower)) / bohr_A
site_charge = full_step / hartree * (pitch / bohr_A)**2 / (4*np.pi*gap/bohr_A)
charges = np.r_[-np.full(px.size, site_charge), np.full(px.size, site_charge)]
geometry = "Li 0 0 0; H 1.6 0 0"
neutral_mol = gto.M(atom=geometry, basis="6-31g", verbose=0)
ion_mol = gto.M(atom=geometry, basis="6-31g", charge=1, spin=1, verbose=0)
coulomb = neutral_mol.intor("int1e_grids", grids=sites)
layer_matrix = -np.einsum("g,gij->ij", charges, coulomb)


def core_ionization(external):
    """Delta-SCF Li 1s energy; fixed nuclear-layer energy cancels."""
    core_h = scf.hf.get_hcore(neutral_mol) + external
    neutral = scf.RHF(neutral_mol)
    neutral.get_hcore = lambda *args: core_h
    neutral.conv_tol = 1e-10
    e_neutral = neutral.kernel()
    orbitals = np.array([neutral.mo_coeff, neutral.mo_coeff])
    occupation = np.zeros((2, neutral.mo_coeff.shape[1]))
    occupation[0, :2] = 1
    occupation[1, 1] = 1
    ion = scf.UHF(ion_mol)
    ion.get_hcore = lambda *args: core_h
    ion.conv_tol = 1e-10
    ion.max_cycle = 200
    start = ion.make_rdm1(orbitals, occupation)
    ion = scf.addons.mom_occ(ion, orbitals, occupation)
    e_ion = ion.kernel(dm0=start)
    assert neutral.converged and ion.converged
    return (e_ion - e_neutral) * hartree


core_free = core_ionization(np.zeros_like(layer_matrix))
core_layer = core_ionization(layer_matrix)
local_rise = full_step / 2 * (1 - height / np.hypot(height, radius))
assert core_free > 50
assert abs(core_layer - core_free + local_rise) < 0.005

# Image screening of a carbon hole above an oxide film on metal.
hole_height, eps_fast = 0.5, 4.0
coulomb_eVnm = e / (4 * np.pi * eps0) * 1e9


def image_energy(thickness):
    beta = (eps_fast - 1) / (eps_fast + 1)
    n = np.arange(1, 200)
    tail = np.sum((-beta)**(n - 1) / (hole_height + n * thickness))
    return -coulomb_eVnm / 4 * (beta / hole_height + (1 - beta**2) * tail)


def reflected(k, thickness):
    """Boundary-value solution for one transverse wave number."""
    source, decay = np.exp(-k * hole_height), np.exp(-k * thickness)
    a = np.array([[1, -1, -decay],
                  [-1, -eps_fast, eps_fast * decay],
                  [0, decay, 1]])
    amplitude = np.linalg.solve(a, [-source, -source, 0])[0]
    return amplitude * source


for thickness in (0.5, d):
    direct = coulomb_eVnm / 2 * quad(reflected, 0, 50, args=(thickness,),
                                     epsabs=1e-10, limit=200)[0]
    assert abs(direct - image_energy(thickness)) < 1e-6
w_metal, w_film, w_thick = image_energy(0), image_energy(d), image_energy(1e9)

# Low-bias tunnelling conductance per area through the film.
barrier, mass_ratio, current_cm2 = 2.0, 0.2, 1e-7
k0 = np.sqrt(2 * mass_ratio * sc.m_e * barrier * e) / hbar * 1e-9
x_t = 2 * k0 * d
conductance = e**2 / (np.pi * sc.h) * np.exp(-x_t) * (x_t + 1) / (4 * d**2)
scaled = quad(lambda k: k * np.exp(-2 * d * (np.hypot(k, k0) - k0)), 0, 20)[0]
by_integral = 2 * e**2 / sc.h * scaled * np.exp(-x_t) / (2 * np.pi)
assert abs(conductance / by_integral - 1) < 1e-6
conductance_cm2 = conductance * 1e14
tunnel_volt = current_cm2 / conductance_cm2
field = e * sheet_cm2 * 1e4 / (eps0 * kappa) * 1e-8
sheet_volt = field * d * 0.1
breakdown = 4.0

print("MODEL INPUTS (round; rough HfO2-on-metal regime)")
print(f"assigned C 1s E_0 = {E_0:.1f} eV")
print(f"vacuum-referenced C 1s I_C = {I_C:.1f} eV")
print(f"vacuum-referenced oxide core I_O = {I_O:.1f} eV")
print(f"photon energy = {photon:.1f} eV")
print(f"spectrometer work function = {phi_spec:.1f} eV")
print(f"oxide thickness = {d:.1f} nm; attenuation length = {L:.1f} nm")
print(f"static relative permittivity = {kappa:.1f}")
print(f"phi for zero scale error = {I_C - E_0:.2f} eV")
for name, sample in samples.items():
    r = results[name]
    print(f"SAMPLE {name}: metal phi = {sample[0]:.2f} eV")
    print(f" steps: interface {sample[1]:.2f}, surface {sample[2]:.2f} eV")
    print(f" cutoff phi = {r[0]:.2f} eV; C 1s = {r[1]:.2f} eV")
    print(f" oxide raw = {r[2]:.2f} eV; C-referenced = {r[3]:.2f} eV")
    print(f" scale shift = {r[4]:+.2f} eV; corrected = {r[5]:.2f} eV")
print(f"float potential = {samples['floating'][4]:.2f} V")
print(f"floating oxide, independent phi = {results['floating'][6]:.2f} eV")
print(f"surface charge density = {sheet_cm2:.1e} cm^-2")
print(f"charge voltage = {sheet_volt:.3f} V; mean depth = {mean_depth:.3f} nm")
print(f"change in E_ref due to charge = {-sheet_volt*mean_depth/d:.3f} eV")
print(f"oxide field = {field:.3f} MV/cm; rough breakdown = {breakdown:.1f} MV/cm")
print(f"field / breakdown = {field/breakdown:.3f}")
print("LiH TEST (HF/6-31G, Li 1s core hole)")
print(f"free core ionization = {core_free:.3f} eV")
print(f"above dipole layer = {core_layer:.3f} eV")
print(f"shift: computed {core_layer-core_free:.4f}, predicted {-local_rise:.4f} eV")
print(f"hole height = {hole_height:.1f} nm; fast permittivity = {eps_fast:.1f}")
print(f"image energy, bare metal = {w_metal:.3f} eV")
print(f"image energy, oxide film = {w_film:.3f} eV")
print(f"image energy, thick oxide = {w_thick:.3f} eV")
print(f"I_C change, metal to film = {w_film-w_metal:.3f} eV")
print(f"I_C change, film to thick oxide = {w_thick-w_film:.3f} eV")
print(f"tunnel barrier = {barrier:.1f} eV; mass ratio = {mass_ratio:.1f}")
print(f"photoemission current = {current_cm2:.1e} A/cm^2")
print(f"tunnel conductance = {conductance_cm2:.2e} S/cm^2")
print(f"replenishing voltage = {tunnel_volt:.2e} V")
print("verified")
```

Printed output:

```
MODEL INPUTS (round; rough HfO2-on-metal regime)
assigned C 1s E_0 = 285.0 eV
vacuum-referenced C 1s I_C = 290.0 eV
vacuum-referenced oxide core I_O = 22.0 eV
photon energy = 1487.0 eV
spectrometer work function = 4.2 eV
oxide thickness = 3.0 nm; attenuation length = 2.0 nm
static relative permittivity = 20.0
phi for zero scale error = 5.00 eV
SAMPLE reference: metal phi = 4.50 eV
 steps: interface 0.00, surface 0.00 eV
 cutoff phi = 4.50 eV; C 1s = 285.50 eV
 oxide raw = 17.50 eV; C-referenced = 17.00 eV
 scale shift = -0.50 eV; corrected = 17.50 eV
SAMPLE new metal: metal phi = 5.30 eV
 steps: interface -0.20, surface 0.00 eV
 cutoff phi = 5.10 eV; C 1s = 284.90 eV
 oxide raw = 16.90 eV; C-referenced = 17.00 eV
 scale shift = +0.10 eV; corrected = 16.90 eV
SAMPLE new dipole: metal phi = 4.50 eV
 steps: interface 0.00, surface 0.60 eV
 cutoff phi = 5.10 eV; C 1s = 284.90 eV
 oxide raw = 17.50 eV; C-referenced = 17.60 eV
 scale shift = +0.10 eV; corrected = 17.50 eV
SAMPLE charged: metal phi = 4.50 eV
 steps: interface 0.00, surface 0.00 eV
 cutoff phi = 4.36 eV; C 1s = 285.64 eV
 oxide raw = 17.58 eV; C-referenced = 16.95 eV
 scale shift = -0.64 eV; corrected = 17.59 eV
SAMPLE floating: metal phi = 4.50 eV
 steps: interface 0.00, surface 0.00 eV
 cutoff phi = 3.70 eV; C 1s = 286.30 eV
 oxide raw = 18.30 eV; C-referenced = 17.00 eV
 scale shift = -1.30 eV; corrected = 18.30 eV
float potential = 0.80 V
floating oxide, independent phi = 17.50 eV
surface charge density = 5.0e+12 cm^-2
charge voltage = 0.136 V; mean depth = 1.138 nm
change in E_ref due to charge = -0.051 eV
oxide field = 0.452 MV/cm; rough breakdown = 4.0 MV/cm
field / breakdown = 0.113
LiH TEST (HF/6-31G, Li 1s core hole)
free core ionization = 65.956 eV
above dipole layer = 65.481 eV
shift: computed -0.4750, predicted -0.4750 eV
hole height = 0.5 nm; fast permittivity = 4.0
image energy, bare metal = -0.720 eV
image energy, oxide film = -0.483 eV
image energy, thick oxide = -0.432 eV
I_C change, metal to film = 0.237 eV
I_C change, film to thick oxide = 0.051 eV
tunnel barrier = 2.0 eV; mass ratio = 0.2
photoemission current = 1.0e-07 A/cm^2
tunnel conductance = 2.52e+00 S/cm^2
replenishing voltage = 3.96e-08 V
verified
```
